# Exponential magnetization correlations in a single-domain magnet without anisotropy: test program

```python
"""
Result under test: a single-domain magnet whose energy does not depend on
direction has <m(t).m(0)> = exp(-t/tau), with
    tau = (1 + alpha^2) * moment / (2 * alpha * gamma * kT).
m: unit magnetization direction; alpha: Gilbert damping; moment = Ms * volume;
gamma: gyromagnetic ratio in rad/(s T); kT: thermal energy.
D = 1/(2 tau) is the rotational diffusion coefficient.
Neglected effects use
    sigma = K V / kT     (uniaxial energy -K V m_z^2),
    xi    = moment B/kT  (field B along z),
    kappa = hbar eta I / (2 e alpha kT)  (damping-like spin torque).
"""
import numpy as np
import sympy as sp
from numpy.polynomial import chebyshev as cheb
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import jnp_zeros


def correlation_time(alpha, moment, gamma, kT):
    return (1 + alpha**2) * moment / (2 * alpha * gamma * kT)


def langevin(a):
    return 1 / np.tanh(a) - 1 / a


# --- Noise covariance from a direct linear solution of the Gilbert equation
rng = np.random.default_rng(12345)


def cross_matrix(a):
    return np.array([[0, -a[2], a[1]], [a[2], 0, -a[0]], [-a[1], a[0], 0]])


for alpha_test in (0.01, 0.3, 1.7):
    direction = rng.normal(size=3)
    direction /= np.linalg.norm(direction)
    M = cross_matrix(direction)
    response = np.linalg.solve(np.eye(3) - alpha_test * M, -M)
    explicit = -(M + alpha_test * M @ M) / (1 + alpha_test**2)
    assert np.allclose(response, explicit, atol=1e-12)
    noise_strength = alpha_test            # q in units gamma = moment = kT = 1
    covariance = 2 * noise_strength * response @ response.T
    D_unit = 1 / (2 * correlation_time(alpha_test, 1, 1, 1))
    tangent = np.eye(3) - np.outer(direction, direction)
    assert np.allclose(covariance, 2 * D_unit * tangent, atol=1e-12)

# --- Spherical harmonics and the Boltzmann state, by symbolic algebra
th, ph = sp.symbols('theta phi', positive=True)
al, xi_s = sp.symbols('alpha xi', positive=True)


def sphere_laplacian(f):
    return (sp.diff(sp.sin(th) * sp.diff(f, th), th) / sp.sin(th)
            + sp.diff(f, ph, 2) / sp.sin(th)**2)


for comp in (sp.sin(th)*sp.cos(ph), sp.sin(th)*sp.sin(ph), sp.cos(th)):
    assert sp.simplify(sphere_laplacian(comp) + 2 * comp) == 0
P2 = (3 * sp.cos(th)**2 - 1) / 2
assert sp.simplify(sphere_laplacian(P2) + 6 * P2) == 0
# polar drift of the damped motion in a field, units gamma = moment = kT = 1
m_vec = sp.Matrix([sp.sin(th), 0, sp.cos(th)])
e_theta = sp.Matrix([sp.cos(th), 0, -sp.sin(th)])
field_vec = sp.Matrix([0, 0, xi_s])
torque_vec = m_vec.cross(field_vec)
velocity = -(torque_vec + al * m_vec.cross(torque_vec)) / (1 + al**2)
boltzmann = sp.exp(xi_s * sp.cos(th))
D_sym = al / (1 + al**2)
flux = velocity.dot(e_theta) * boltzmann - D_sym * sp.diff(boltzmann, th)
assert sp.simplify(flux) == 0


# --- Direct simulation of the stochastic equation (Heun, Stratonovich)
def cross(a, b):
    return np.array([a[1]*b[2] - a[2]*b[1],
                     a[2]*b[0] - a[0]*b[2],
                     a[0]*b[1] - a[1]*b[0]])


def simulate(alpha, field, torque, duration, step, count=20000):
    """Times in units of predicted tau; gamma = moment = kT = 1; start at +z.
    Returns the ensemble means of m_z and of P2(m_z) after every step."""
    dt = step * correlation_time(alpha, 1, 1, 1)
    m = np.zeros((3, count))
    m[2] = 1.0
    z_axis = np.array([[0.0], [0.0], [1.0]])

    def rate(m_now, noise):
        h = noise + field * z_axis
        if torque:
            h = h + torque * cross(m_now, z_axis)
        c = cross(m_now, h)
        return -(c + alpha * cross(m_now, c)) / (1 + alpha**2)

    first, second = [], []
    for _ in range(int(round(duration / step))):
        noise = rng.normal(size=(3, count)) * np.sqrt(2 * alpha / dt)
        k1 = rate(m, noise)
        k2 = rate(m + dt * k1, noise)
        m = m + 0.5 * dt * (k1 + k2)
        m /= np.sqrt((m * m).sum(axis=0))
        first.append(m[2].mean())
        second.append((1.5 * m[2]**2 - 0.5).mean())
    return np.array(first), np.array(second)


print("SIMULATION (time in units of predicted tau)")
for alpha_test in (0.2, 1.0):
    c1, c2 = simulate(alpha_test, 0.0, 0.0, 1.5, 0.005)
    for t in (0.5, 1.0, 1.5):
        i = int(round(t / 0.005)) - 1
        # statistical error is about 0.004, time-step error a few 0.001
        assert abs(c1[i] - np.exp(-t)) < 0.02
        assert abs(c2[i] - np.exp(-3 * t)) < 0.02
        print(f"alpha={alpha_test}, t={t}: C={c1[i]:.3f}, exp={np.exp(-t):.3f}")
mean_field = simulate(0.5, 2.0, 0.0, 5.0, 0.01)[0][-1]
mean_torque = simulate(0.5, 0.0, 1.0, 5.0, 0.01)[0][-1]   # kappa = 1/0.5
assert abs(mean_field - langevin(2.0)) < 0.02
assert abs(mean_torque - langevin(2.0)) < 0.02
print(f"mean m_z, field xi=2: {mean_field:.3f}")
print(f"mean m_z, spin torque kappa=2: {mean_torque:.3f}")
print(f"coth(2)-1/2: {langevin(2.0):.3f}")


# --- Integral correlation time with anisotropy or field, divided by tau
def time_factor(sigma, xi, alpha, component, n=60):
    """Solve the backward Fokker-Planck equation by Chebyshev collocation.
    component 'plane': m_x; 'axis': m_z (the latter for xi = 0 only)."""
    x = np.cos(np.pi * (np.arange(n) + 0.5) / n)
    V = cheb.chebvander(x, n - 1)
    D1 = cheb.chebvander(x, n - 2) @ cheb.chebder(np.eye(n))
    D2 = cheb.chebvander(x, n - 3) @ cheb.chebder(np.eye(n), 2)
    xq, wq = np.polynomial.legendre.leggauss(400)
    weight = wq * np.exp(sigma * xq**2 + xi * xq)
    weight /= weight.sum()
    Vq = cheb.chebvander(xq, n - 1)
    X = x[:, None]
    S = 1 - X**2
    slope = 2 * sigma * X + xi
    if component == 'plane':
        L = (S * D2 - 4 * X * D1 - 2 * V + slope * (S * D1 - X * V)
             + 1j * slope / alpha * V)
        p = Vq @ np.linalg.solve(-L, np.ones(n))
        s2 = 1 - xq**2
        return 2 * (weight @ (s2 * p.real)) / (weight @ s2)
    L = S * D2 - 2 * X * D1 + slope * S * D1
    mean_row = weight @ Vq                 # fixes the free additive constant
    g = Vq @ np.linalg.solve(-L + np.outer(np.ones(n), mean_row), x)
    return 2 * (weight @ (xq * g)) / (weight @ xq**2)


def axis_factor_quadrature(sigma):
    top = quad(lambda x: ((np.exp(sigma) - np.exp(sigma * x*x)) / (2*sigma))**2
               * np.exp(-sigma * x*x) / (1 - x*x), -1, 1)[0]
    return 2 * top / quad(lambda x: x*x * np.exp(sigma * x*x), -1, 1)[0]


assert abs(time_factor(0, 0, 0.01, 'plane') - 1) < 1e-8
assert abs(time_factor(0, 0, 0.01, 'axis') - 1) < 1e-8
assert abs(time_factor(1, 0, 0.01, 'axis') - axis_factor_quadrature(1)) < 1e-6

# --- Worked example: rough values for a CoFeB tunnel-junction free layer
kB, hbar, e, mu0 = const.k, const.hbar, const.e, const.mu_0
gamma = const.physical_constants['electron gyromag. ratio'][0]
muB = const.physical_constants['Bohr magneton'][0]
diameter, thickness = 20e-9, 1.5e-9
Ms, alpha, T = 1.0e6, 0.01, 300.0
volume = np.pi / 4 * diameter**2 * thickness
moment = Ms * volume
kT = kB * T
tau = correlation_time(alpha, moment, gamma, kT)

print("EXAMPLE")
print(f"diameter: {diameter*1e9:.0f} nm, thickness: {thickness*1e9:.1f} nm")
print(f"Ms: {Ms/1e3:.0f} kA/m, alpha: {alpha}, T: {T:.0f} K")
print(f"gamma: {gamma:.4e} rad/(s T)")
print(f"volume: {volume*1e27:.1f} nm^3")
print(f"moment: {moment:.3e} A m^2 = {moment/muB:.3e} Bohr magnetons")
print(f"kT: {kT:.3e} J")
print(f"D: {1/(2*tau):.3e} 1/s")
print(f"tau: {tau*1e9:.2f} ns")
for delay in (10e-9, 100e-9):
    print(f"correlation after {delay*1e9:.0f} ns: {np.exp(-delay/tau):.3f}")
tau_small = correlation_time(alpha, moment / 4, gamma, kT)
tau_hot = correlation_time(alpha, moment, gamma, kB * 350)
print(f"tau at diameter {diameter/2*1e9:.0f} nm: {tau_small*1e9:.2f} ns")
print(f"tau at 350 K, same Ms and alpha: {tau_hot*1e9:.2f} ns")

print("NEGLECTED: residual anisotropy (integral time / tau)")
for sigma in (0.01, 0.1, 1.0):
    plane = time_factor(sigma, 0, alpha, 'plane', 120)
    axis = time_factor(sigma, 0, alpha, 'axis')
    K = sigma * kT / volume
    print(f"KV/kT={sigma}: K={K:.3g} J/m^3, m_x {plane:.4f}, m_z {axis:.4f}")
weak = time_factor(alpha, 0, alpha, 'plane')
weak_formula = 1 / (1 + 1 / 15)
assert abs(weak - weak_formula) < 0.005     # formula is leading order only
print(f"weak formula at KV/kT=alpha: {weak_formula:.4f}")

print("NEGLECTED: shape anisotropy if not compensated")
r = diameter / thickness
Nz = r*r / 2 * quad(lambda s: (s + 1)**-1.5 / (s + r*r), 0, np.inf)[0]
root = np.sqrt(r*r - 1)
assert abs(Nz - r*r / root**2 * (1 - np.arcsin(root / r) / root)) < 1e-6
shape = -0.5 * mu0 * Ms**2 * volume * (Nz - (1 - Nz) / 2) / kT
fast = time_factor(shape, 0, alpha, 'plane', 200)
fast_check = time_factor(shape, 0, alpha, 'plane', 240)
fast_formula = alpha * np.sqrt(np.pi / abs(shape))
assert abs(fast / fast_check - 1) < 1e-3
assert abs(fast / fast_formula - 1) < 0.1   # formula drops slow damping of m_z
print(f"spheroid factor Nz: {Nz:.3f}")
print(f"shape KV/kT: {shape:.1f}")
print(f"in-plane integral time: {fast*tau*1e9:.4f} ns")
print(f"dephasing formula: {fast_formula*tau*1e9:.4f} ns")
print(f"allowed mismatch for KV/kT=alpha: {alpha/abs(shape):.2e} of shape term")

print("NEGLECTED: stray field")
B = 0.05e-3
xi = moment * B / kT
turn = gamma * B / (1 + alpha**2) * tau
field_factor = time_factor(0, xi, alpha, 'plane')
assert abs(turn - xi / (2 * alpha)) < 1e-10
assert abs(field_factor - 1 / (1 + turn**2)) < 1e-3
print(f"field: {B*1e3:.2f} mT, moment*B/kT: {xi:.5f}")
print(f"turn in tau: {turn:.3f} rad, m_x time / tau: {field_factor:.4f}")

print("NEGLECTED: read current, non-uniform modes, quantum bath")
eta = 0.6
I_one = 2 * e * alpha * kT / (hbar * eta)
print(f"spin-torque efficiency: {eta}")
print(f"current for kappa=1: {I_one*1e6:.3f} uA, mean m_z {langevin(1.0):.3f}")
print(f"mean m_z at a tenth of it: {langevin(0.1):.4f}")
A_ex = 15e-12
k_mode = jnp_zeros(1, 1)[0] / (diameter / 2)
B_ex = 2 * A_ex * k_mode**2 / Ms
loss = 2 * kT / (moment * B_ex)            # two degenerate lowest modes
print(f"exchange stiffness: {A_ex*1e12:.0f} pJ/m")
print(f"exchange field of lowest non-uniform mode: {B_ex:.3f} T")
print(f"moment lost to its two modes: {100*loss:.2f} percent")
print(f"hbar/kT: {hbar/kT*1e15:.1f} fs")
assert hbar / kT < 1e-3 * tau and loss < 0.1

print("all good")
```

It prints:

```
SIMULATION (time in units of predicted tau)
alpha=0.2, t=0.5: C=0.606, exp=0.607
alpha=0.2, t=1.0: C=0.368, exp=0.368
alpha=0.2, t=1.5: C=0.225, exp=0.223
alpha=1.0, t=0.5: C=0.607, exp=0.607
alpha=1.0, t=1.0: C=0.370, exp=0.368
alpha=1.0, t=1.5: C=0.223, exp=0.223
mean m_z, field xi=2: 0.538
mean m_z, spin torque kappa=2: 0.537
coth(2)-1/2: 0.537
EXAMPLE
diameter: 20 nm, thickness: 1.5 nm
Ms: 1000 kA/m, alpha: 0.01, T: 300 K
gamma: 1.7609e+11 rad/(s T)
volume: 471.2 nm^3
moment: 4.712e-19 A m^2 = 5.081e+04 Bohr magnetons
kT: 4.142e-21 J
D: 1.548e+07 1/s
tau: 32.31 ns
correlation after 10 ns: 0.734
correlation after 100 ns: 0.045
tau at diameter 10 nm: 8.08 ns
tau at 350 K, same Ms and alpha: 27.69 ns
NEGLECTED: residual anisotropy (integral time / tau)
KV/kT=0.01: K=87.9 J/m^3, m_x 0.9364, m_z 1.0040
KV/kT=0.1: K=879 J/m^3, m_x 0.2213, m_z 1.0410
KV/kT=1.0: K=8.79e+03 J/m^3, m_x 0.0188, m_z 1.5280
weak formula at KV/kT=alpha: 0.9375
NEGLECTED: shape anisotropy if not compensated
spheroid factor Nz: 0.893
shape KV/kT: -60.0
in-plane integral time: 0.0768 ns
dephasing formula: 0.0740 ns
allowed mismatch for KV/kT=alpha: 1.67e-04 of shape term
NEGLECTED: stray field
field: 0.05 mT, moment*B/kT: 0.00569
turn in tau: 0.284 rad, m_x time / tau: 0.9252
NEGLECTED: read current, non-uniform modes, quantum bath
spin-torque efficiency: 0.6
current for kappa=1: 0.210 uA, mean m_z 0.313
mean m_z at a tenth of it: 0.0333
exchange stiffness: 15 pJ/m
exchange field of lowest non-uniform mode: 1.017 T
moment lost to its two modes: 1.73 percent
hbar/kT: 25.5 fs
all good
```
